# Steady Thickness and Stability of a Fluorocarbon Film under Fluorine Removal

A calculation of hard-mask loss in a fluorocarbon plasma must decide how to treat the polymer film on the mask. If the film settles to one thickness early in the process, a single number describes its protection and the loss rate is constant. If it does not settle, its growth must be followed in time. The decision depends mainly on two rates, deposition and the greatest possible removal, and on how close they are; the initial thickness and the length of the process also matter.

## The balance of deposition and removal

Let \(x(t)\ge 0\) be the thickness of a uniform film. Deposition alone would thicken it at the constant rate \(D>0\). Fluorine enters through the top surface with flux \(\Gamma_0\), counted in atoms per area and time. Let \(z\) be the depth below that surface. In this model each thin layer absorbs a fixed fraction \(dz/a\) of the flux reaching it, where \(a>0\) is the absorption length:

\[
\frac{d\Gamma}{dz}=-\frac{\Gamma}{a},\qquad \Gamma(0)=\Gamma_0 .
\tag{1}
\]

Separating the variables gives \(d\Gamma/\Gamma=-dz/a\), and integration from the surface gives \(\Gamma(z)=\Gamma_0e^{-z/a}\). The flux leaving the bottom of the film is \(\Gamma_0e^{-x/a}\), so the film absorbs \(\Gamma_0(1-e^{-x/a})\).

Suppose that each absorbed atom removes the same film volume \(v\). The removal rate, expressed as a thickness per time, is then \(v\Gamma_0(1-e^{-x/a})\). Define \(M=v\Gamma_0\), the removal rate of a film thick enough to absorb all the fluorine. The thickness obeys

\[
\frac{dx}{dt}=f(x)=D-M\left(1-e^{-x/a}\right).
\tag{2}
\]

Four further assumptions are contained in this equation. \(D\), \(M\) and \(a\) do not change with time or thickness. The fluorine profile adjusts much faster than the thickness. Fluorine that crosses the film does not come back. The substrate removes no film. The last two are relaxed below.

A thin film is removed slowly because most of the fluorine passes through it. A thicker film catches more fluorine and is removed faster. This is the negative feedback that can hold the thickness steady.

## One steady thickness

At zero thickness \(f(0)=D>0\), so a bare surface acquires a film and \(x\) cannot become negative. Differentiating (2) gives

\[
f'(x)=-\frac{M}{a}e^{-x/a}<0 .
\tag{3}
\]

The net growth rate therefore falls strictly from \(D\) at \(x=0\) towards \(D-M\) as \(x\to\infty\). If \(D<M\), it starts positive and ends negative; by continuity it has a zero, and by strict decrease it has no second one. If \(D\ge M\), it stays positive at every finite thickness, and there is no steady film.

For \(0<D<M\), set \(f(x^*)=0\) and divide by \(M\):

\[
1-e^{-x^*/a}=\frac{D}{M}
\quad\Longrightarrow\quad
e^{-x^*/a}=1-\frac{D}{M}.
\tag{4}
\]

The right-hand side lies between 0 and 1, so its logarithm is real and negative. Taking the logarithm and multiplying by \(-a\) gives

\[
x^*=-a\ln\left(1-\frac{D}{M}\right)=a\ln\frac{M}{M-D}>0 .
\tag{5}
\]

For \(D\ll M\), the expansion \(-\ln(1-r)\approx r\) gives \(x^*\approx aD/M\): the film is thin and its removal is proportional to its thickness. As \(D\) approaches \(M\) from below, \(x^*\) diverges logarithmically.

## Stability

Write \(x=x^*+y\), where \(y\) may have either sign. By (4), \(Me^{-x^*/a}=M-D\), and (2) becomes

\[
\begin{aligned}
\frac{dy}{dt}&=D-M+Me^{-x^*/a}e^{-y/a}\\
&=-(M-D)\left(1-e^{-y/a}\right).
\end{aligned}
\tag{6}
\]

For \(|y|\ll a\), \(1-e^{-y/a}\approx y/a\), and therefore

\[
\frac{dy}{dt}\approx-\frac{y}{\tau},\qquad
\tau=\frac{a}{M-D}.
\tag{7}
\]

Small deviations decay exponentially when \(D<M\). This is local stability. To show that every initial film reaches the same thickness, let \(u=e^{x/a}\). The chain rule and (2) give

\[
\frac{du}{dt}=\frac{u}{a}\frac{dx}{dt}
=\frac{u}{a}\left(D-M+\frac{M}{u}\right)
=-\frac{u}{\tau}+\frac{M}{a}.
\tag{8}
\]

This equation is linear. Its constant solution is \(u^*=M\tau/a=M/(M-D)\), which equals \(e^{x^*/a}\) by (5). The difference \(u-u^*\) obeys \(d(u-u^*)/dt=-(u-u^*)/\tau\), so with \(u_0=e^{x(0)/a}\)

\[
x(t)=a\ln\left[u^*+(u_0-u^*)e^{-t/\tau}\right].
\tag{9}
\]

The bracket is a weighted mean of \(u_0\ge1\) and \(u^*>1\), so it is never less than 1 and the logarithm is never negative. As \(t\to\infty\) the bracket tends to \(u^*\), and \(x(t)\to x^*\) for every \(x(0)\ge0\). The steady film is globally stable.

The approach differs on the two sides. Since \(1-e^{-q}\le q\) for every real \(q\), equation (6) gives \(dy/dt\ge-y/\tau\). For a film that is too thick, \(y>0\), this means that the excess decays no faster than \(e^{-t/\tau}\). For a film that is too thin, the deficit \(-y\) obeys \(d(-y)/dt\le-(-y)/\tau\) and decays at least as fast as \(e^{-t/\tau}\). The physical reason is saturation: a very thick film already absorbs nearly all the fluorine, and (6) limits its thinning speed to less than \(M-D\), however large the excess.

The time to go from \(x_0\) to \(x_1\), both on the same side of \(x^*\) with \(x_1\) the closer, follows by solving (9) for \(t\):

\[
t=\tau\ln\frac{e^{x_0/a}-u^*}{e^{x_1/a}-u^*}.
\tag{10}
\]

## Sensitivity and the loss of the steady state

Differentiating (5) at fixed \(M\) and \(a\) gives

\[
\frac{\partial x^*}{\partial D}=\frac{a}{M-D}=\tau .
\tag{11}
\]

The same quantity sets the settling time and the response to a drift in deposition. A process run close to \(D=M\) is both slow to settle and sensitive to drift. Combining (5) and (7) also gives \(\tau=(a/M)e^{x^*/a}\): at fixed \(M\) and \(a\), the settling time grows exponentially with the steady thickness.

At \(D=M\), equation (2) reduces to \(dx/dt=Me^{-x/a}\). Separating the variables gives \(e^{x/a}dx=M\,dt\), and integration gives

\[
x(t)=a\ln\left(e^{x(0)/a}+\frac{Mt}{a}\right).
\tag{12}
\]

The film grows without limit, but ever more slowly. For \(D>M\), the algebra leading to (9) still holds, with \(\tau\) and \(u^*\) now negative. Starting from a bare surface, \(u_0=1\), and since \(1-u^*=D/(D-M)\),

\[
x(t)=a\ln\left[\frac{D}{D-M}e^{(D-M)t/a}-\frac{M}{D-M}\right].
\tag{13}
\]

At late times the exponential dominates and \(x\approx(D-M)t+a\ln[D/(D-M)]\). The growth speed tends to \(D-M\), because the film then absorbs all the fluorine and still cannot be removed as fast as it is deposited.

## A titanium nitride hard mask

Take a TiN mask in a fluorocarbon plasma that etches a dielectric, with the rough values \(D=60\) nm/min, \(M=100\) nm/min and \(a=2\) nm. Since \(D/M=0.6\), equations (5) and (7) give

\[
\begin{aligned}
x^*&=-(2\ \text{nm})\ln(0.4)=1.83\ \text{nm},\\
\tau&=\frac{2\ \text{nm}}{40\ \text{nm/min}}=0.05\ \text{min}=3\ \text{s}.
\end{aligned}
\tag{14}
\]

The thickness is 18.3 angstrom. From a bare surface, (10) gives 5.8 s to reach 90% of it. A film that starts at 10 nm needs 19 s to come within 10% of it. In a process lasting several minutes, with these parameters held constant, a film that starts no thicker than 10 nm may be treated as steady after the first half minute. A much thicker film first thins at nearly \(M-D=40\) nm/min: one that starts at 50 nm needs 79 s to come within 10% of the steady thickness.

By (11), a rise of 1 nm/min in \(D\) thickens the film by 0.05 nm. Holding \(M\) and \(a\) fixed and changing \(D\) shows the approach to the limit:

| \(D\) (nm/min) | \(x^*\) (nm) | \(\tau\) (s) |
|---:|---:|---:|
| 20 | 0.45 | 1.5 |
| 60 | 1.83 | 3 |
| 90 | 4.61 | 12 |
| 99 | 9.21 | 120 |

Between the last two rows \(M-D\) falls tenfold. The thickness rises by \(a\ln10=4.6\) nm, while the settling time rises tenfold. A one-minute process at 99 nm/min ends before the film has settled, so the steady thickness should not be used there. At \(D=100\) nm/min, (12) gives 7.9 nm after one minute from a bare surface; at 120 nm/min, (13) gives 23.6 nm, with a late growth speed of 20 nm/min.

## What the film does for selectivity

The fraction of fluorine that reaches the mask follows from (4):

\[
\frac{\Gamma(x^*)}{\Gamma_0}=e^{-x^*/a}=1-\frac{D}{M}.
\tag{15}
\]

It does not depend on \(a\). A shorter absorption length gives a thinner film with the same transmission, because the film must absorb the fraction \(D/M\) to balance deposition. If mask loss is proportional to the fluorine reaching the mask, the film reduces the loss by the factor \(M/(M-D)\), here 2.5. Selectivity, the dielectric etch rate divided by the mask loss rate, rises by the same factor if the dielectric rate is held fixed.

Absolute rates need atomic densities. Take a film of composition CF with density 2 g/cm³, and TiN with density 5.2 g/cm³, both rough. They contain \(n_C=3.88\times10^{22}\) carbon atoms and \(n_T=5.06\times10^{22}\) TiN units per cm³. Removal by CF + 3F → CF₄ uses three fluorine atoms per carbon, so \(v=1/(3n_C)\) and

\[
\Gamma_0=3n_CM=1.94\times10^{16}\ \text{cm}^{-2}\,\text{s}^{-1}.
\tag{16}
\]

A thermal gas of density \(n\) and mean speed \(\bar v\) delivers a flux \(n\bar v/4\). If all this fluorine arrives as thermal atoms at 400 K and every atom that strikes the film enters it, the required partial pressure is 0.048 mTorr. A smaller entry probability raises this pressure in inverse proportion. Equation (1) treats all paths as normal to the surface, so for such a gas \(a\) is an effective length. If the atoms entered with a cosine distribution of directions and 2 nm were the absorption length along the path, the film would absorb the fraction 0.6 already at 1.14 nm.

Let a fraction \(s\) of the fluorine reaching TiN react, with four atoms used per titanium to form TiF₄. The loss rate of a bare mask is \(s\Gamma_0/(4n_T)\). With the assumed value \(s=0.1\) this is 5.8 nm/min, and the steady film lowers it to \(0.4\times5.8=2.3\) nm/min.

## When the substrate removes carbon

Etching TiN releases nitrogen, which can carry carbon out of the film. Suppose that each nitrogen atom removes at most one carbon atom, and take this largest value. Fluorine reaching the substrate then removes film at the rate \(Be^{-x/a}\), with

\[
B=\frac{s\Gamma_0}{4n_C}=\frac{3}{4}sM .
\tag{17}
\]

The second equality uses (16). For \(s=0.1\), \(B=7.5\) nm/min. The balance becomes

\[
\frac{dx}{dt}=D-M+(M-B)e^{-x/a}.
\tag{18}
\]

For \(B<D<M\), the right-hand side is \(D-B>0\) at \(x=0\), decreases strictly, and tends to \(D-M<0\). There is again one steady thickness:

\[
x^*_B=a\ln\frac{M-B}{M-D}=2\ln\frac{92.5}{40}\ \text{nm}=1.68\ \text{nm}.
\tag{19}
\]

If \(B>D\), with \(D<M\), the rate (18) is negative at every thickness: at \(x=0\) it is \(D-B\), at large \(x\) it tends to \(D-M\), and it varies monotonically between them. No film survives. For TiN this would require \(s>0.8\).

The same count shows how, within this model, one plasma could cover the mask and leave an oxide bare. Four fluorine atoms that remove one SiO₂ unit as SiF₄ release two oxygen atoms. If each oxygen removes one carbon, then \(B=2s\Gamma_0/(4n_C)=\tfrac32sM\). With \(D\) and \(M\) as above, the oxide stays bare once \(s>0.4\), while TiN with \(s=0.1\) keeps its film. Thermal fluorine atoms alone react with SiO₂ far too rarely to reach such a value, so here \(s\) must stand for a reaction driven by ion bombardment.

For the oxide, \(B\) can exceed \(M\), and stability can then fail. When \(M<D<B\), the coefficient \(M-B\) in (18) is negative, so net growth increases with thickness, from \(D-B<0\) to \(D-M>0\). It has one zero, but a thinner film shrinks and a thicker film grows. This steady state is unstable: a bare surface stays bare, while a film that begins above the threshold grows without limit. The stability proved for (2) thus rests on removal that increases with thickness.

That condition can be stated generally. Let \(dx/dt=D-R(x)\), where the smooth removal law \(R\) increases strictly and \(R(0)<D<R(\infty)\). Then \(R(x)=D\) has one solution. Below it the film grows and above it the film thins. Each trajectory is therefore monotonic and bounded by the steady value, so it has a limit; at that limit the growth rate must vanish, and the limit is the steady thickness.

## How far the example can be trusted

Two more effects reduce the film thickness. Ions sputter the film at a rate \(S\) that is taken as independent of thickness while the surface is covered. For 1 mA/cm² and 0.1 carbon atoms per ion, both rough, \(S=9.6\) nm/min. Replacing \(D\) by \(D-S\) in (5) gives 1.40 nm.

Fluorine that reaches TiN without reacting can also return through the film. Let \(e=e^{-x/a}\). The first pass absorbs \(1-e\). A fraction \((1-s)e\) starts upward, and \(1-e\) of it is absorbed. The total absorbed fraction is

\[
1-e+(1-s)e(1-e)=1-se-(1-s)e^2 .
\tag{20}
\]

Setting this equal to \(D/M=0.6\) with \(s=0.1\) gives \(0.9e^2+0.1e-0.4=0\). Its positive root corresponds to \(x=0.98\) nm, 47% below the simple result. The second pass lets a thinner film absorb the required fraction. Both passes are taken along the normal. If the atoms enter along the normal but return with a cosine distribution, the longer upward paths lower this thickness to 0.75 nm, and the combined thickness found next to below 0.5 nm.

With sputtering, nitrogen release and returning fluorine together, the steady condition is

\[
D-S=M\left[1-se-(1-s)e^2\right]+Be .
\tag{21}
\]

Since \(B=\tfrac34sM\), the terms linear in \(e\) combine to \(-\tfrac14sMe\). The right-hand side falls as \(e\) rises, so it increases with thickness and the general stability argument applies. The solution is 0.63 nm, about one third of the simple value. The transmitted fraction is then \(e^{-0.632/2}=0.73\), and the estimated mask loss rises from 2.3 to about 4.2 nm/min.

Diffusive transport can act in the other direction. Let the mobile fluorine concentration \(c\) obey \(c''=c/a^2\), with \(c=0\) at a perfectly absorbing substrate. Then \(c\propto\sinh[(x-z)/a]\), and the flux, proportional to \(-c'\), varies as \(\cosh[(x-z)/a]\). The ratio of bottom to top flux is \(1/\cosh(x/a)\), so the absorbed fraction is \(1-1/\cosh(x/a)\). With the net flux entering the top held at \(\Gamma_0\) for every thickness, equating it to \(D/M\) gives

\[
x=a\,\operatorname{arcosh}\frac{M}{M-D}=3.13\ \text{nm},
\tag{22}
\]

which is 71% above the simple value. This comparison changes the transport law alone, at fixed \(a\), with nitrogen release switched off. It is not a prediction for TiN with \(s=0.1\): most atoms that strike it do not react at that encounter, so treating it as a perfect sink would need separate justification. The result also depends on the condition at the top. If the surface concentration is fixed instead of the flux, removal relative to a thick film is \(\tanh(x/2a)\) for a perfect sink, giving 2.77 nm, and \(\tanh(x/a)\) for a reflecting substrate, giving 1.39 nm, which is below the simple value.

The assumption of a rapidly adjusting fluorine profile can be examined with a deliberately large inventory. If mobile fluorine were as dense as carbon throughout the film, supplying it at flux \(\Gamma_0\) would take \(n_Cx^*/\Gamma_0=0.37\) s, or 12% of \(\tau\). This supports the assumption as an estimate, though slow diffusion could still violate it. The film is also only about six mean carbon spacings thick, each 0.295 nm, so a uniform continuous layer is itself an approximation. At 0.63 nm, about two spacings, that description is doubtful.

Real TiN masks are used in dielectric etching, and films of a few nanometres are a reasonable scale for such plasmas. Ion bombardment can also speed the reaction of fluorine with the film, an effect the model includes only through the fixed value of \(M\). The rates and absorption length chosen here are rough, and the reaction probability is an assumption; titanium fluorides are much less volatile than SiF₄, so residues may change it during a process. Of the three corrections that thin the film, the largest here is the return of unreacted fluorine, which by itself nearly halves the thickness. For the chosen rates the example therefore gives a film of order one nanometre, not a thickness known to a tenth of a nanometre. Errors in the rates matter too: with \(D\) 20% higher and \(M\) 20% lower, (5) gives 4.6 nm. For a mask-loss calculation, a constant film is justified within this model when the rates are constant in time, \(D\) is clearly below \(M\) and above the removal rate on the bare surface, removal increases with thickness, and the process lasts much longer than both \(\tau\) and \(|x^*-x(0)|/(M-D)\). The last condition controls the accumulated loss: integrating (2) over a time \(T\) gives \(M\int_0^Te^{-x/a}dt=(M-D)T+x(T)-x(0)\), so the steady value misses the total loss by the fraction \([x(T)-x(0)]/[(M-D)T]\), which is 9% for half a minute from a bare surface in the example. The film thickness should then be calibrated for the process in use. The numerical output lists the quantities behind these estimates.

## Calculated quantities

```
Deposition rate D: 60 nm/min
Full-absorption removal rate M: 100 nm/min
Absorption length a: 2 nm
Ratio D/M: 0.6 (no unit)
Steady thickness: 1.833 nm
Steady thickness, converted: 18.33 angstrom
Relaxation time: 3 s
Bare surface to 90% of steady thickness: 5.774 s
From 10 nm to 110% of steady thickness: 19.23 s
Thickness change per unit D: 0.05 nm/(nm/min)
At D = 20 nm/min: thickness 0.4463 nm, relaxation time 1.5 s
At D = 90 nm/min: thickness 4.605 nm, relaxation time 12 s
At D = 99 nm/min: thickness 9.21 nm, relaxation time 120 s
At D = 100 nm/min: thickness after 1 min from bare 7.864 nm
At D = 120 nm/min: thickness after 1 min from bare 23.58 nm
Late growth speed at D = 120 nm/min: 20 nm/min
Transmitted fluorine fraction: 0.4 (no unit)
Protection factor: 2.5 (no unit)
Film density, rough: 2 g/cm3
TiN density, rough: 5.2 g/cm3
Film carbon density: 3.88e+22 cm^-3
TiN formula-unit density: 5.06e+22 cm^-3
Incoming fluorine flux used by model: 1.94e+16 cm^-2 s^-1
Gas temperature, rough: 400 K
Minimum fluorine partial pressure: 0.0482 mTorr
TiN reaction probability, assumed: 0.1 (no unit)
TiN loss without film: 5.76 nm/min
TiN loss with steady film: 2.3 nm/min
Ion current density, rough: 1 mA/cm2
Carbon sputter yield, rough: 0.1 atoms/ion
Film sputter rate: 9.64 nm/min
Thickness with sputtering: 1.4 nm
Nitrogen removal coefficient B: 7.5 nm/min
Thickness with nitrogen release: 1.68 nm
Reaction probability at which B = D: 0.8 (no unit)
Thickness with returning fluorine: 0.977 nm
Thickness with these three effects: 0.632 nm
Thickness with diffusion to perfect sink: 3.13 nm
Fluorine filling time, upper estimate: 0.367 s
Filling time / relaxation time: 0.122 (no unit)
Mean carbon spacing: 0.295 nm
Steady thickness / carbon spacing: 6.21 (no unit)
```
